**Damped Newton solver for power-law heat networks**

The program finds steady temperatures T_i of networks whose links carry K(T_i^n − T_j^n), with loads Q_i ≥ 0 and baths at fixed positive temperature; M is the sum of the absolute heat imbalances. It asserts that the Jacobian agrees with complex-step derivatives, that its column sums equal the bath conductances, and that elimination without row exchange produces no entry larger than the original ones. It also asserts the bound on the bath-heat error, the decrease of M under nodal relaxation, and the closed form of the full step for a single exponent. A two-node case shows a full Newton step to negative temperature after a heater is switched off, close to the predicted ratio 1 − n/(mp), where m and p are the drain exponents of the hot and the cold node. For 60 random networks, two scattered starts each lead to the same solution within 12 steps, while undamped Newton reaches nonpositive temperatures in 106 of the 120 runs. For three copper islands with rough material values, only the first of them heated, the steady state agrees with a separately written transient integration, and the electrons of the heated island settle at 407 mK. The output also lists the iteration record, the heat paths and the estimated size of effects left out of the model.

## Verification by program

```python
"""Steady states of heat networks with power-law links, by damped Newton steps.

Result under test: let node i have temperature T_i and load Q_i >= 0, let links
carry K (T_i^n - T_j^n), and let every node reach a bath of positive temperature.
Then the steady state is unique and positive, the Jacobian of the outflow is
diagonally dominant by COLUMNS, and Newton steps with a positivity cap,
backtracking on M = sum |residual| and nodal relaxation as fallback converge to
it from any positive start, in exact arithmetic and without a stopping test.
The stopping test used here is relative to the gross heat flow, so a very hot,
nearly uniform start can pass it far from the steady state. The last step after
it has neither cap nor backtracking, so it is safe only close to the solution.
Units: K for temperature, pW for power, pW/K^n for link coefficients K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

SMALLEST_STEP = 1.0 / 16.0


class Network:
    """links: (node, node, K, n); baths: (node, bath temperature, K, n)."""

    def __init__(self, links, baths, load):
        self.links, self.baths = list(links), list(baths)
        self.load = np.array(load, float)
        self.size = len(self.load)
        self.a = np.array([l[0] for l in links], int)
        self.b = np.array([l[1] for l in links], int)
        self.k = np.array([l[2] for l in links], float)
        self.n = np.array([l[3] for l in links], float)
        self.bath_node = np.array([l[0] for l in baths], int)
        self.bath_t = np.array([l[1] for l in baths], float)
        self.bath_k = np.array([l[2] for l in baths], float)
        self.bath_n = np.array([l[3] for l in baths], float)


def outflow(net, temp):
    total = np.zeros(net.size, dtype=temp.dtype)
    flow = net.k * (temp[net.a] ** net.n - temp[net.b] ** net.n)
    np.add.at(total, net.a, flow)
    np.add.at(total, net.b, -flow)
    np.add.at(total, net.bath_node, net.bath_k
              * (temp[net.bath_node] ** net.bath_n - net.bath_t ** net.bath_n))
    return total


def residual(net, temp):
    return outflow(net, temp) - net.load


def bath_conductance(net, temp):
    leak = np.zeros(net.size)
    np.add.at(leak, net.bath_node, net.bath_n * net.bath_k
              * temp[net.bath_node] ** (net.bath_n - 1))
    return leak


def jacobian(net, temp):
    jac = np.diag(bath_conductance(net, temp))
    slope_a = net.n * net.k * temp[net.a] ** (net.n - 1)
    slope_b = net.n * net.k * temp[net.b] ** (net.n - 1)
    np.add.at(jac, (net.a, net.a), slope_a)
    np.add.at(jac, (net.b, net.b), slope_b)
    np.add.at(jac, (net.b, net.a), -slope_a)
    np.add.at(jac, (net.a, net.b), -slope_b)
    return jac


def eliminate(matrix, rhs):
    """Gaussian elimination without row exchange; also the largest entry met."""
    m, x = matrix.copy(), np.array(rhs, float)
    size, largest = len(x), np.abs(matrix).max()
    for c in range(size - 1):
        factor = m[c + 1:, c] / m[c, c]
        m[c + 1:, c:] -= np.outer(factor, m[c, c:])
        x[c + 1:] -= factor * x[c]
        largest = max(largest, np.abs(m[c + 1:, c + 1:]).max())
    for r in range(size - 1, -1, -1):
        x[r] = (x[r] - m[r, r + 1:] @ x[r + 1:]) / m[r, r]
    return x, largest


def newton_step(net, temp):
    return eliminate(jacobian(net, temp), -residual(net, temp))[0]


def relax_node(net, temp, i):
    """Temperature that balances node i while all its neighbours are held."""
    k, n, feed = [], [], float(net.load[i])
    for p, q, coeff, power in net.links:
        if i in (p, q):
            other = float(temp[q if p == i else p])
            k.append(coeff)
            n.append(power)
            feed += coeff * other ** power
    for p, bath, coeff, power in net.baths:
        if p == i:
            k.append(coeff)
            n.append(power)
            feed += coeff * bath ** power
    top = min((feed / c) ** (1.0 / e) for c, e in zip(k, n)) * (1 + 1e-9)
    return brentq(lambda x: sum(c * x ** e for c, e in zip(k, n)) - feed,
                  0.0, top, xtol=1e-15, rtol=1e-14)


def relaxation_sweeps(net, temp):
    temp = temp.copy()
    for _ in range(net.size):
        for i in range(net.size):
            temp[i] = relax_node(net, temp, i)
    return temp


def merit(net, temp):
    return np.abs(residual(net, temp)).sum()


def converged(net, temp):
    gross = (net.k * (temp[net.a] ** net.n + temp[net.b] ** net.n)).sum()
    gross += (net.bath_k * temp[net.bath_node] ** net.bath_n).sum()
    return merit(net, temp) <= 1e-12 * (gross + net.load.sum())


def solve(net, start, max_steps=300):
    """History rows: step fraction (0 means relaxation sweeps), M, lowest T."""
    temp = np.array(start, float)
    history = [(np.nan, merit(net, temp), temp.min())]
    for _ in range(max_steps):
        if converged(net, temp):
            temp = temp + newton_step(net, temp)  # one polishing step
            assert temp.min() > 0
            return temp, history
        step, old = newton_step(net, temp), merit(net, temp)
        shrink = np.max(-step / temp)
        fraction = 1.0 if shrink <= 0.9 else 0.9 / shrink
        while fraction >= SMALLEST_STEP:
            trial = temp + fraction * step
            if merit(net, trial) <= (1 - 0.25 * fraction) * old:
                break
            fraction /= 2
        else:
            trial, fraction = relaxation_sweeps(net, temp), 0.0
        temp = trial
        assert temp.min() > 0
        history.append((fraction, merit(net, temp), temp.min()))
    raise RuntimeError("no convergence")


def undamped(net, start, max_steps=100):
    """Plain Newton: outcome, number of steps, largest M, lowest T met."""
    temp = np.array(start, float)
    peak, lowest = merit(net, temp), temp.min()
    for count in range(max_steps):
        if converged(net, temp):
            return "converged", count, peak, lowest
        temp = temp + newton_step(net, temp)
        lowest = min(lowest, temp.min())
        if temp.min() <= 0:
            return "nonpositive", count + 1, peak, lowest
        peak = max(peak, merit(net, temp))
    return "unfinished", max_steps, peak, lowest


rng = np.random.default_rng(7)


def random_network(powers, size=6):
    pairs = [(i, int(rng.integers(i))) for i in range(1, size)]
    for _ in range(2):
        p, q = rng.choice(size, 2, replace=False)
        pairs.append((int(p), int(q)))
    links = [(p, q, float(10 ** rng.uniform(-0.5, 1)), int(rng.choice(powers)))
             for p, q in pairs]
    baths = [(int(i), float(rng.uniform(0.1, 0.3)),
              float(10 ** rng.uniform(-0.5, 1)), int(rng.choice(powers)))
             for i in rng.choice(size, 2, replace=False)]
    load = np.zeros(size)
    load[rng.choice(size, 2, replace=False)] = rng.uniform(0.1, 1, 2)
    return Network(links, baths, load)


# --- Jacobian, elimination, heat certificate and relaxation on random cases ---
for _ in range(40):
    net = random_network([2, 4, 5])
    temp = rng.uniform(0.3, 2.0, net.size)
    other = rng.uniform(0.3, 2.0, net.size)
    jac = jacobian(net, temp)
    numeric = np.zeros_like(jac)
    for col in range(net.size):
        shifted = temp.astype(complex)
        shifted[col] += 1e-20j
        numeric[:, col] = outflow(net, shifted).imag / 1e-20
    scale = np.abs(jac).max()
    assert np.allclose(jac, numeric, rtol=1e-10, atol=1e-11 * scale)
    leak = bath_conductance(net, temp)
    assert np.allclose(numeric.sum(axis=0), leak, rtol=1e-9, atol=1e-11 * scale)
    inverse = np.linalg.inv(numeric)
    assert inverse.min() > -1e-10 * inverse.max()
    assert np.allclose(leak @ inverse, 1.0, rtol=1e-7)
    rhs = rng.normal(size=net.size)
    solution, largest = eliminate(jac, rhs)
    assert np.allclose(solution, np.linalg.solve(jac, rhs), rtol=1e-7, atol=1e-9)
    assert largest <= scale * (1 + 1e-12)
    node, power = net.bath_node, net.bath_n
    bath_gap = (net.bath_k * np.abs(temp[node] ** power - other[node] ** power)).sum()
    load_gap = np.abs(outflow(net, temp) - outflow(net, other)).sum()
    assert bath_gap <= load_gap * (1 + 1e-12)
    relaxed = temp.copy()
    for i in range(net.size):
        before = merit(net, relaxed)
        relaxed[i] = relax_node(net, relaxed, i)
        assert merit(net, relaxed) <= before * (1 + 1e-10)
    assert merit(net, relaxation_sweeps(net, temp)) < merit(net, temp)

# --- rows need not be dominant, even in a state with non-negative loads ---
pair = Network([(0, 1, 1.0, 5)], [(0, 0.1, 1.0, 2), (1, 0.1, 1.0, 2)], [0, 0])
row_state = np.array([1.0, 0.85])
row_jac = jacobian(pair, row_state)
assert outflow(pair, row_state).min() >= 0
assert row_jac[1, 1] < abs(row_jac[1, 0])

# --- one common exponent: the full step is positive and has a closed form ---
for common in (2, 4, 5):
    for _ in range(10):
        net = random_network([common])
        temp = rng.uniform(0.3, 2.0, net.size)
        # At T = 1 the Jacobian divided by n is the matrix acting on T^n.
        linear = jacobian(net, np.ones(net.size)) / common
        source = -residual(net, np.zeros(net.size))
        target = np.linalg.solve(linear, source)
        full = temp + newton_step(net, temp)
        predicted = (1 - 1 / common) * temp + target / (common * temp ** (common - 1))
        assert full.min() > 0 and np.allclose(full, predicted, rtol=1e-6)

# --- mixed exponents: switching a heater off drives the full step negative ---
switch_ratio = {}
for power in (5, 6):
    links = [(0, 1, 1e-3, power)]
    baths = [(0, 1e-3, 1.0, 2), (1, 1e-3, 1.0, 2)]
    warm, _ = solve(Network(links, baths, [1.0, 0.0]), np.ones(2))
    off = Network(links, baths, [0.0, 0.0])
    switch_ratio[power] = (warm + newton_step(off, warm))[1] / warm[1]
    assert switch_ratio[power] < 0
    assert abs(switch_ratio[power] - (1 - power / 4)) < 0.02
    cold, _ = solve(off, warm)
    assert np.allclose(cold, 1e-3, rtol=1e-5)

# --- two scattered starts per network lead to the same solution ---
trials = lost = unfinished = fallback_runs = 0
most_steps = 0
for _ in range(60):
    net = random_network([2, 4, 5])
    answers = []
    for _ in range(2):
        start = 10 ** rng.uniform(-1.5, 0.5, net.size)
        answer, history = solve(net, start)
        answers.append(answer)
        trials += 1
        most_steps = max(most_steps, len(history) - 1)
        fallback_runs += any(row[0] == 0.0 for row in history)
        outcome = undamped(net, start)[0]
        lost += outcome == "nonpositive"
        unfinished += outcome == "unfinished"
    assert np.allclose(answers[0], answers[1], rtol=1e-6)

# --- copper islands: rough typical material values, round geometry ---
side, thickness = 2000e-9, 1000e-9              # island, m
wire_length, wire_width, wire_height = 3000e-9, 100e-9, 50e-9
coupling = 2e9                                  # electron-phonon, W/(m^3 K^5)
boundary = 100.0                                # phonon boundary, W/(m^2 K^4)
wire_resistivity, island_resistivity = 30e-9, 5e-9   # ohm m
speed_trans, speed_long = 2300.0, 4700.0        # sound in copper, m/s
electron_density = 8.5e28                       # 1/m^3
bath_temp, heater = 0.050, 50.0                 # K, pW
pico = 1e12
lorenz = np.pi ** 2 / 3 * (const.k / const.e) ** 2
wire_area = wire_width * wire_height
resistance = wire_resistivity * wire_length / wire_area
k_wire = lorenz / (2 * resistance) * pico
k_eph = coupling * side ** 2 * thickness * pico
k_sub = boundary * side ** 2 * pico


def copper(power=heater, eph=1.0, sub=1.0, more_links=(), more_baths=()):
    """Nodes 0,1,2: electrons of islands A,B,C; nodes 3,4,5: their phonons."""
    links = [(0, 1, k_wire, 2), (1, 2, k_wire, 2)]
    links += [(i, i + 3, k_eph * eph, 5) for i in range(3)]
    baths = [(2, bath_temp, k_wire, 2)]
    baths += [(i + 3, bath_temp, k_sub * sub, 4) for i in range(3)]
    return Network(links + list(more_links), baths + list(more_baths),
                   [power, 0, 0, 0, 0, 0])


device = copper()
cold_start = np.full(6, bath_temp)
steady, record = solve(device, cold_start)
plain = undamped(device, cold_start)


def warming(_, t):
    """Transient with unit heat capacities, written out term by term."""
    ab = k_wire * (t[0] ** 2 - t[1] ** 2)
    bc = k_wire * (t[1] ** 2 - t[2] ** 2)
    lead = k_wire * (t[2] ** 2 - bath_temp ** 2)
    to_ph = [k_eph * (t[i] ** 5 - t[i + 3] ** 5) for i in range(3)]
    to_sub = [k_sub * (t[i + 3] ** 4 - bath_temp ** 4) for i in range(3)]
    return [heater - ab - to_ph[0], ab - bc - to_ph[1], bc - lead - to_ph[2],
            to_ph[0] - to_sub[0], to_ph[1] - to_sub[1], to_ph[2] - to_sub[2]]


late = solve_ivp(warming, (0, 100), cold_start, method="LSODA",
                 rtol=1e-10, atol=1e-12).y[:, -1]
assert np.allclose(late, steady, rtol=1e-6)

heat_lead = k_wire * (steady[2] ** 2 - bath_temp ** 2)
heat_sub = k_sub * (steady[3:] ** 4 - bath_temp ** 4)
assert abs(heat_lead + heat_sub.sum() - heater) < 1e-8 * heater

switched, off_record = solve(copper(power=0.0), steady)
assert np.allclose(switched, bath_temp, rtol=1e-6)

# response of the heated island, and quadratic convergence
jac = jacobian(device, steady)
response = np.linalg.inv(jac)[0, 0]
d_power = 0.01
up = solve(copper(heater + d_power), steady)[0][0]
down = solve(copper(heater - d_power), steady)[0][0]
assert abs((up - down) / (2 * d_power) / response - 1) < 1e-5
direction = np.array([1, -0.5, 0.7, 0.4, -0.8, 0.6])
errors = []
for size in (1e-3, 5e-4):
    near = steady * (1 + size * direction)
    errors.append(np.abs(near + newton_step(device, near) - steady).sum())
halving_ratio = errors[0] / errors[1]
assert 3.8 < halving_ratio < 4.2

# effects left out of the model
k_photon = np.pi * const.k ** 2 / (12 * const.hbar) * pico
radiation = (np.pi ** 2 * const.k ** 4 / (120 * const.hbar ** 3)
             * (2 / speed_trans ** 2 + 1 / speed_long ** 2))
k_wire_ph = radiation * wire_area * pico
k_wire_eph = coupling * wire_area * wire_length * pico
fuller = copper(
    more_links=[(3, 4, k_wire_ph, 4), (4, 5, k_wire_ph, 4)],
    more_baths=[(5, bath_temp, k_wire_ph, 4), (0, bath_temp, k_photon, 2),
                (0, bath_temp, k_wire_eph / 2, 5), (1, bath_temp, k_wire_eph, 5),
                (2, bath_temp, k_wire_eph, 5)])
shift_left_out = solve(fuller, steady)[0][0] - steady[0]
shift_eph = [solve(copper(eph=f), steady)[0][0] - steady[0] for f in (0.5, 2.0)]
shift_sub = [solve(copper(sub=f), steady)[0][0] - steady[0] for f in (0.5, 2.0)]
inner_drop = heater / pico * island_resistivity / thickness / (lorenz * steady[0])
wavelength = const.h * speed_trans / (2.82 * const.k * steady[3:])
fermi_k = (3 * np.pi ** 2 * electron_density) ** (1 / 3)
free_path = const.hbar * fermi_k / (electron_density * const.e ** 2
                                    * island_resistivity)
ql = 2 * np.pi * free_path / wavelength

# --- report ---
print(f"row test: diagonal {row_jac[1, 1]:.3f}, off-diagonal {row_jac[1, 0]:.3f}")
print(f"heater off, full step T_new/T: n=5 {switch_ratio[5]:.3f}, "
      f"n=6 {switch_ratio[6]:.3f}")
print(f"random starts {trials}: all solved, most steps {most_steps}, "
      f"runs using sweeps {fallback_runs}")
print(f"undamped on same starts: nonpositive T {lost}, unfinished {unfinished}")
print(f"island {side*1e9:.0f} x {side*1e9:.0f} x {thickness*1e9:.0f} nm; wire "
      f"{wire_length*1e9:.0f} x {wire_width*1e9:.0f} x {wire_height*1e9:.0f} nm")
print(f"rough inputs: e-ph {coupling:.1e} W/m3K5, boundary {boundary:.0f} W/m2K4")
print(f"rough resistivity: wire {wire_resistivity*1e9:.0f}, "
      f"island {island_resistivity*1e9:.0f} nohm m")
print(f"rough sound speeds {speed_trans:.0f}, {speed_long:.0f} m/s; "
      f"electron density {electron_density:.1e} 1/m3")
print(f"baths {bath_temp*1e3:.0f} mK, heater on A {heater:.0f} pW")
print(f"Lorenz number {lorenz:.4e} W ohm/K2, wire resistance {resistance:.2f} ohm")
print(f"K: wire {k_wire:.2f} pW/K2, e-ph {k_eph:.1f} pW/K5, "
      f"substrate {k_sub:.1f} pW/K4")
print("step  fraction (0 = sweeps)  M (pW)  lowest T (mK)")
for count, (fraction, size, lowest) in enumerate(record[:20]):
    label = "start" if count == 0 else f"{fraction:.4f}"
    print(f"{count:3d}  {label}  {size:.3e}  {lowest*1e3:.3f}")
print(f"damped steps in all {len(record) - 1}")
print(f"undamped, same start: {plain[0]}, steps {plain[1]}, "
      f"peak M {plain[2]:.3e} pW, lowest T {plain[3]*1e3:.2f} mK")
print("electrons A B C (mK): " + " ".join(f"{t*1e3:.3f}" for t in steady[:3]))
print("phonons   A B C (mK): " + " ".join(f"{t*1e3:.3f}" for t in steady[3:]))
print(f"largest relative gap to transient {np.max(abs(late/steady-1)):.1e}")
print(f"heat to lead {heat_lead:.3f} pW; to substrate A B C "
      + " ".join(f"{q:.3f}" for q in heat_sub) + " pW")
print("column sums of J (pW/K): "
      + " ".join(f"{x:.2f}" for x in bath_conductance(device, steady)))
print("row sums of J (pW/K): " + " ".join(f"{x:.2f}" for x in jac.sum(axis=1)))
print(f"response of electrons A {response*1e3:.4f} mK/pW")
print(f"error ratio when start error is halved {halving_ratio:.3f}")
print(f"heater off: steps {len(off_record)-1}, final T {switched[0]*1e3:.3f} mK")
print(f"left out at T of A: wire e-ph {k_wire_eph*steady[0]**5:.4f} pW per wire")
print(f"  photons {k_photon*steady[0]**2:.4f} pW, "
      f"wire phonons {k_wire_ph*steady[3]**4:.4f} pW")
print(f"  these three together shift electrons A by {shift_left_out*1e3:.3f} mK")
print(f"  drop inside island A, without crowding at the wire, {inner_drop*1e6:.2f} uK")
print("  transverse phonon wavelength A B C (nm): "
      + " ".join(f"{w*1e9:.0f}" for w in wavelength))
print(f"  electron free path {free_path*1e9:.0f} nm; transverse q times path A B C: "
      + " ".join(f"{x:.1f}" for x in ql))
print(f"e-ph x0.5, x2 shifts electrons A {shift_eph[0]*1e3:.2f}, "
      f"{shift_eph[1]*1e3:.2f} mK")
print(f"boundary x0.5, x2 shifts electrons A {shift_sub[0]*1e3:.2f}, "
      f"{shift_sub[1]*1e3:.2f} mK")
print("tests ok")
```

Printed output:

```
row test: diagonal 4.310, off-diagonal -5.000
heater off, full step T_new/T: n=5 -0.247, n=6 -0.496
random starts 120: all solved, most steps 12, runs using sweeps 104
undamped on same starts: nonpositive T 106, unfinished 0
island 2000 x 2000 x 1000 nm; wire 3000 x 100 x 50 nm
rough inputs: e-ph 2.0e+09 W/m3K5, boundary 100 W/m2K4
rough resistivity: wire 30, island 5 nohm m
rough sound speeds 2300, 4700 m/s; electron density 8.5e+28 1/m3
baths 50 mK, heater on A 50 pW
Lorenz number 2.4430e-08 W ohm/K2, wire resistance 18.00 ohm
K: wire 678.61 pW/K2, e-ph 8000.0 pW/K5, substrate 400.0 pW/K4
step  fraction (0 = sweeps)  M (pW)  lowest T (mK)
  0  start  5.000e+01  50.000
  1  0.0625  4.535e+01  75.334
  2  0.0000  1.269e+01  198.366
  3  1.0000  1.551e+00  225.906
  4  1.0000  1.647e-02  223.185
  5  1.0000  2.070e-06  223.157
  6  1.0000  1.085e-13  223.157
damped steps in all 6
undamped, same start: nonpositive, steps 3, peak M 9.787e+05 pW, lowest T -550.59 mK
electrons A B C (mK): 407.258 326.995 232.344
phonons   A B C (mK): 397.728 317.576 223.157
largest relative gap to transient 1.1e-16
heat to lead 34.937 pW; to substrate A B C 10.007 4.066 0.989 pW
column sums of J (pW/K): 0.00 0.00 315.34 100.67 51.25 17.78
row sums of J (pW/K): 208.37 69.98 204.25 1.23 0.79 0.41
response of electrons A 3.1850 mK/pW
error ratio when start error is halved 4.000
heater off: steps 8, final T 50.000 mK
left out at T of A: wire e-ph 0.3361 pW per wire
  photons 0.0785 pW, wire phonons 0.1350 pW
  these three together shift electrons A by -1.151 mK
  drop inside island A, without crowding at the wire, 25.13 uK
  transverse phonon wavelength A B C (nm): 98 123 175
  electron free path 131 nm; transverse q times path A B C: 8.4 6.7 4.7
e-ph x0.5, x2 shifts electrons A 3.71, -2.04 mK
boundary x0.5, x2 shifts electrons A 23.22, -26.49 mK
tests ok
```
